# Strain curvature and the stress dependence of inverse susceptibility: verification in Python

```python
"""
Result under test, for an elastic Gibbs function G(stress, polarization):
    (d2 strain / dP_k dP_l) at fixed stress
        = - (d K_kl / d stress) at fixed polarization,
where K = dE/dP at fixed stress is the inverse susceptibility (matrix).
Symbols: x strain, s stress (tension positive), P polarization, E field.
The material is given by an energy U(x, P); the equilibrium strain at given
stress is solved numerically, so G itself is never written down.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import epsilon_0

mp.mp.dps = 60


def rel(first, second):
    """Relative difference of two numbers."""
    return float(abs(first - second) / abs(second))


# ---------- one-dimensional nonlinear electrostrictor, SI units ----------
x, P = sp.symbols("x P")
a, b, c, c3, Q, R, M = sp.symbols("a b c c3 Q R M")
U = (a*P**2/2 + b*P**4/4 + c*x**2/2 + c3*x**3/6
     - c*x*(Q*P**2 + R*P**4) - M*c*x**2*P**2/2)
args = (x, P, a, b, c, c3, Q, R, M)
U_x = sp.lambdify(args, sp.diff(U, x), "mpmath")
U_xx = sp.lambdify(args, sp.diff(U, x, 2), "mpmath")
U_P = sp.lambdify(args, sp.diff(U, P), "mpmath")

temperature, curie_temperature, curie_constant = 300.0, 200.0, 1.0e5
stiffness_per_kelvin = 1/(epsilon_0*curie_constant)
a_value = (temperature - curie_temperature)*stiffness_per_kelvin
modulus, Q_value = 2.0e11, 0.1
R_value, M_value, b_value, c3_value = -3.0, 5.0, 1.2e10, -2.0e12
material = tuple(mp.mpf(v) for v in (a_value, b_value, modulus, c3_value,
                                     Q_value, R_value, M_value))
hP, hS = mp.mpf("1e-9"), mp.mpf(1)      # steps in C/m2 and Pa


def strain(s, p, m=material):
    """Solve stress = dU/dx for the strain by Newton iteration."""
    e = s/m[2]
    for _ in range(9):
        e -= (U_x(e, p, *m) - s)/U_xx(e, p, *m)
    return e


def field(s, p, m=material):
    return U_P(strain(s, p, m), p, *m)


def inverse_chi(s, p, m=material):
    return (field(s, p + hP, m) - field(s, p - hP, m))/(2*hP)


def stress_slope(s, p, m=material):
    """Stress derivative of inverse susceptibility at fixed P."""
    return (inverse_chi(s + hS, p, m) - inverse_chi(s - hS, p, m))/(2*hS)


def curvature(s, p, m=material):
    """Second polarization derivative of strain at fixed stress."""
    return (strain(s, p + hP, m) - 2*strain(s, p, m)
            + strain(s, p - hP, m))/hP**2


def polarization(s, E, guess, m=material):
    """Solve E(s, P) = E for P by Newton iteration."""
    p = guess
    for _ in range(12):
        p -= (field(s, p, m) - E)/inverse_chi(s, p, m)
    return p


s0, p0 = mp.mpf(-50)*10**6, mp.mpf("0.05")
x0, x_zero, E0 = strain(s0, p0), strain(s0, mp.mpf(0)), field(s0, p0)
K0, curv0, slope0 = inverse_chi(s0, p0), curvature(s0, p0), stress_slope(s0, p0)
identity_error = rel(-slope0, curv0)
assert identity_error < 1e-10

# zero polarization: the unstressed limit and the effect of static stress
Q_unstressed = -stress_slope(mp.mpf(0), mp.mpf(0))/2
Q_stressed = -stress_slope(s0, mp.mpf(0))/2
Q_stressed_formula = (Q_value + M_value*x_zero)/(1 + c3_value*x_zero/modulus)
assert rel(Q_unstressed, Q_value) < 1e-10
assert rel(Q_stressed, Q_stressed_formula) < 1e-10

# electrostrictive strain recovered from dielectric data alone
nodes, weights = np.polynomial.legendre.leggauss(14)
recovered = mp.mpf(0)
for node, weight in zip(nodes, weights):
    p = p0*(1 + mp.mpf(float(node)))/2
    recovered -= mp.mpf(float(weight))*p0/2*(p0 - p)*stress_slope(s0, p)
direct = x0 - x_zero
assert rel(recovered, direct) < 1e-10

# fixed field: P readjusts when the stress changes
p_up, p_down = polarization(s0 + hS, E0, p0), polarization(s0 - hS, E0, p0)
d_direct = (p_up - p_down)/(2*hS)
x_P = (strain(s0, p0 + hP) - strain(s0, p0 - hP))/(2*hP)
assert rel(d_direct, x_P/K0) < 1e-8
slope_E = (inverse_chi(s0 + hS, p_up) - inverse_chi(s0 - hS, p_down))/(2*hS)
K_P = (field(s0, p0 + hP) - 2*E0 + field(s0, p0 - hP))/hP**2
slope_E_formula = -curv0 + K_P*x_P/K0
assert abs(slope_E - slope_E_formula) < 1e-8*abs(curv0)

# single-domain ferroelectric with quartic energy, at zero field
ferro = tuple(mp.mpf(v) for v in (-5e7, b_value, modulus, 0, Q_value, 0, 0))
zero = mp.mpf(0)
Ps = polarization(zero, zero, mp.mpf("0.08"), ferro)
Ps_up, Ps_down = (polarization(t, zero, Ps, ferro) for t in (hS, -hS))
ferro_E = (inverse_chi(hS, Ps_up, ferro)
           - inverse_chi(-hS, Ps_down, ferro))/(2*hS)
ferro_P = stress_slope(zero, Ps, ferro)
assert Ps > 0.01
assert rel(ferro_E, 4*Q_value) < 1e-8 and rel(ferro_P, -2*Q_value) < 1e-8

# ---------- classical thermal cell, units with kT = 1 ----------
# The coupling is not polynomial and the parent is already piezoelectric.
grid = np.linspace(-5, 5, 161)
u, q = np.meshgrid(grid, grid, indexing="ij")
H = (2*u**2 + 0.2*u**4 + 0.3*q**2 + 0.25*q**4
     - 0.3*u*q - 0.9*u*q**2/(1 + 0.2*q**2))


def thermal_state(s, target):
    """Mean strain and inverse dipole variance at given stress and mean P."""
    E = 0.0
    for _ in range(40):
        w = np.exp(-(H - s*u - E*q))
        w /= w.sum()
        mean_q = (w*q).sum()
        variance = (w*(q - mean_q)**2).sum()
        E += (target - mean_q)/variance
    assert abs(mean_q - target) < 1e-12
    return (w*u).sum(), 1/variance


h = 5e-3
s_th, p_th = 0.4, 0.6
thermal_curv = (thermal_state(s_th, p_th + h)[0]
                - 2*thermal_state(s_th, p_th)[0]
                + thermal_state(s_th, p_th - h)[0])/h**2
thermal_slope = (thermal_state(s_th + h, p_th)[1]
                 - thermal_state(s_th - h, p_th)[1])/(2*h)
# tolerance set by the h**2 truncation of the differences
assert abs(thermal_curv + thermal_slope) < 2e-4*max(1, abs(thermal_curv))
assert abs(thermal_curv) > 1e-2

# ---------- six strains (engineering shear), three polarizations ----------
C = np.diag([2.0, 2.0, 2.0, 1.0, 1.0, 1.0])
C[:3, :3] += 1.0
kappa = 0.5


def coupling(p):
    squares = p**2
    normal = 0.3*squares - 0.1*(squares.sum() - squares)
    shear = 0.2*np.array([p[1]*p[2], p[0]*p[2], p[0]*p[1]])
    return np.concatenate([normal, shear])*(1 + 0.3*squares.sum())


def energy(e, p):
    p2 = (p**2).sum()
    return (e @ C @ e/2 + kappa*(e @ e)**2/4 - e @ C @ coupling(p)
            + p2/2 + p2**2/2)


def strain6(s, p):
    load = s + C @ coupling(p)
    e = np.linalg.solve(C, load)
    for _ in range(12):
        jacobian = C + kappa*((e @ e)*np.eye(6) + 2*np.outer(e, e))
        e = e - np.linalg.solve(jacobian, C @ e + kappa*(e @ e)*e - load)
    return e


def field3(s, p):
    """Complex-step derivative of the energy in P at fixed strain."""
    e = strain6(s, p)
    return np.array([energy(e, p + 1e-30j*k).imag/1e-30 for k in np.eye(3)])


ht = 2e-3


def K_matrix(s, p):
    return np.array([(field3(s, p + ht*k) - field3(s, p - ht*k))/(2*ht)
                     for k in np.eye(3)]).T


s6 = 0.1*np.array([1.0, -2.0, 0.5, 0.7, -0.4, 0.9])
p3 = np.array([0.5, 0.3, -0.4])
axes = ht*np.eye(3)
curv6 = np.array([[(strain6(s6, p3 + k + m) - strain6(s6, p3 + k - m)
                    - strain6(s6, p3 - k + m) + strain6(s6, p3 - k - m))
                   / (4*ht**2) for m in axes] for k in axes])
slope6 = np.zeros((3, 3, 6))
for j in range(6):
    ds = ht*np.eye(6)[j]
    K_up, K_down = K_matrix(s6 + ds, p3), K_matrix(s6 - ds, p3)
    slope6[:, :, j] = (K_up - K_down)/(2*ht)
# the last pass of the loop was the shear stress in the 1-2 plane
wrong_slope = (1/np.linalg.inv(K_up)[0, 0]
               - 1/np.linalg.inv(K_down)[0, 0])/(2*ht)
tensor_error = np.abs(curv6 + slope6).max()
assert tensor_error < 1e-4          # truncation of the differences
assert np.abs(curv6).max() > 0.1
assert abs(wrong_slope + curv6[0, 0, 5]) > 1e-2

# ---------- sizes of neglected effects, with rough material values ----------
heat_capacity, expansion, poisson = 3.0e6, 1.0e-5, 0.3
breakdown = 1.0e7                   # V/m, rough value for thick ceramic
heating = temperature*stiffness_per_kelvin*float(p0)**2/(2*heat_capacity)
thermal_strain_ratio = expansion*heating/float(direct)
drift_stress = stiffness_per_kelvin/abs(float(slope0))
shape_ratio = (1 + 2*poisson)*float(K0)/modulus/abs(float(slope0))
vacuum_ratio = epsilon_0*float(E0)/float(p0)
maxwell_ratio = epsilon_0*float(E0)**2/(2*modulus)/float(direct)


def show(label, value, unit="", digits=5):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


show("temperature", temperature, "K")
show("Curie temperature", curie_temperature, "K")
show("Curie constant", curie_constant, "K")
show("inverse susceptibility at P=0, no stress", a_value, "m/F")
show("Young modulus c", modulus/1e9, "GPa")
show("third-order modulus c3", c3_value/1e9, "GPa")
show("Q", Q_value, "m4/C2")
show("R", R_value, "m8/C4")
show("M", M_value, "m4/C2")
show("b at fixed strain", b_value, "m5/(C2 F)")
show("stress", s0/10**6, "MPa")
show("polarization", p0*100, "uC/cm2")
show("field", E0/10**8, "MV/cm")
show("strain at P=0", x_zero*10**6, "1e-6")
show("strain at P", x0*10**6, "1e-6")
show("electrostrictive strain, direct", direct*10**6, "1e-6", 8)
show("same strain from dielectric data", recovered*10**6, "1e-6", 8)
show("inverse susceptibility at P", K0, "m/F")
show("relative susceptibility at P", 1/(epsilon_0*K0))
show("second P derivative of strain", curv0, "m4/C2", 8)
show("minus stress slope of 1/chi, fixed P", -slope0, "m4/C2", 8)
show("relative difference of the two", identity_error, "", 2)
show("quadratic-law value 2Q", 2*Q_value, "m4/C2")
show("secant coefficient strain/P^2", direct/p0**2, "m4/C2")
show("half the curvature at P", curv0/2, "m4/C2")
show("Q from dielectric slope, P=0, no stress", Q_unstressed, "m4/C2")
show("Q from dielectric slope, P=0, stressed", Q_stressed, "m4/C2")
show("first P derivative of strain", x_P, "m2/C")
show("P derivative of 1/chi", K_P, "m3/(C F)")
show("field-induced d", d_direct*10**12, "pm/V")
show("stress slope of 1/chi, fixed P", slope0, "m4/C2")
show("stress slope of 1/chi, fixed E", slope_E, "m4/C2")
show("ferroelectric: a", ferro[0], "m/F")
show("ferroelectric: spontaneous P", Ps*100, "uC/cm2")
show("ferroelectric: slope at fixed P", ferro_P, "m4/C2")
show("ferroelectric: slope at E=0", ferro_E, "m4/C2")
show("thermal cell: strain curvature", thermal_curv, "(kT=1)", 7)
show("thermal cell: minus slope of 1/variance", -thermal_slope, "(kT=1)", 7)
show("tensor: largest curvature", np.abs(curv6).max(), "(model units)")
show("tensor: largest mismatch", tensor_error, "(model units)", 2)
show("tensor: curvature of x6 in P1", curv6[0, 0, 5], "(model units)")
show("tensor: minus slope of K11", -slope6[0, 0, 5], "(model units)")
show("tensor: minus slope of 1/chi11", -wrong_slope, "(model units)")
show("rough breakdown field", breakdown/1e8, "MV/cm")
show("field / breakdown field", float(E0)/breakdown, "", 3)
show("rough heat capacity", heat_capacity/1e6, "J/(cm3 K)")
show("rough thermal expansion", expansion*1e6, "1e-6/K")
show("rough Poisson ratio", poisson)
show("electrocaloric heating", heating, "K", 3)
show("its thermal strain / electrostriction", thermal_strain_ratio*100, "%", 3)
show("stress mimicked by 1 K drift", drift_stress/1e6, "MPa", 3)
show("shape change / stress slope of 1/chi", shape_ratio*100, "%", 3)
show("eps0 E / P", vacuum_ratio*100, "%", 3)
show("vacuum part of Maxwell strain / electrostriction", maxwell_ratio*100, "%", 3)
print("all good")
```

It prints:

```
temperature: 300 K
Curie temperature: 200 K
Curie constant: 1e+05 K
inverse susceptibility at P=0, no stress: 1.1294e+08 m/F
Young modulus c: 200 GPa
third-order modulus c3: -2000 GPa
Q: 0.1 m4/C2
R: -3 m8/C4
M: 5 m4/C2
b at fixed strain: 1.2e+10 m5/(C2 F)
stress: -50 MPa
polarization: 5 uC/cm2
field: 0.071793 MV/cm
strain at P=0: -249.69 1e-6
strain at P: -18.986 1e-6
electrostrictive strain, direct: 230.70276 1e-6
same strain from dielectric data: 230.70276 1e-6
inverse susceptibility at P: 1.8876e+08 m/F
relative susceptibility at P: 598.33
second P derivative of strain: 0.12063042 m4/C2
minus stress slope of 1/chi, fixed P: 0.12063042 m4/C2
relative difference of the two: 5e-17
quadratic-law value 2Q: 0.2 m4/C2
secant coefficient strain/P^2: 0.092281 m4/C2
half the curvature at P: 0.060315 m4/C2
Q from dielectric slope, P=0, no stress: 0.1 m4/C2
Q from dielectric slope, P=0, stressed: 0.098506 m4/C2
first P derivative of strain: 0.0085963 m2/C
P derivative of 1/chi: 2.9965e+09 m3/(C F)
field-induced d: 45.541 pm/V
stress slope of 1/chi, fixed P: -0.12063 m4/C2
stress slope of 1/chi, fixed E: 0.015833 m4/C2
ferroelectric: a: -5e+07 m/F
ferroelectric: spontaneous P: 7.9057 uC/cm2
ferroelectric: slope at fixed P: -0.2 m4/C2
ferroelectric: slope at E=0: 0.4 m4/C2
thermal cell: strain curvature: 0.1830611 (kT=1)
thermal cell: minus slope of 1/variance: 0.183061 (kT=1)
tensor: largest curvature: 0.85539 (model units)
tensor: largest mismatch: 1.6e-06 (model units)
tensor: curvature of x6 in P1: 0.011213 (model units)
tensor: minus slope of K11: 0.011214 (model units)
tensor: minus slope of 1/chi11: -0.087253 (model units)
rough breakdown field: 0.1 MV/cm
field / breakdown field: 0.718
rough heat capacity: 3 J/(cm3 K)
rough thermal expansion: 10 1e-6/K
rough Poisson ratio: 0.3
electrocaloric heating: 0.141 K
its thermal strain / electrostriction: 0.612 %
stress mimicked by 1 K drift: 9.36 MPa
shape change / stress slope of 1/chi: 1.25 %
eps0 E / P: 0.127 %
vacuum part of Maxwell strain / electrostriction: 0.000495 %
all good
```
